## Where does the formula for the charge induced by a void discharge come from?

> I have a laminated polyester film between two plates, with a flattened gas void at one of the bonded interfaces. When the gas discharges, the field inside the void drops from $E_i$ to $E_l$ and a charge $q$ flows to the measuring electrode. I would like to derive
>
> $$q=-K\,\Omega\,\varepsilon\,(\mathbf E_i-\mathbf E_l)\cdot\nabla\lambda_0 ,$$
>
> known as Pedersen's formula, from electrostatics. What is $\lambda_0$, what is $K$ for a flattened void, and does $K$ depend on the permittivity of the film?

---

## Answer

The formula follows from a reciprocity theorem and two boundary-value problems for the same void. For an oblate void, $K$ depends on the axis ratio alone. The permittivity of the film enters both problems, but it cancels from $K$ when they are combined.

### Premises and conventions

1. The solid is linear, isotropic and homogeneous, with permittivity $\varepsilon=k\varepsilon_0$. The gas has permittivity $\varepsilon_0$.
2. The void is an oblate spheroid with equatorial radius $a$, half-thickness $c<a$ and volume $\Omega=\tfrac{4}{3}\pi a^2c$. Its symmetry axis is the $z$ axis, with $z=0$ at its centre. The applied field and $\nabla\lambda_0$ are parallel to this axis.
3. The void is small and far from the electrodes. The undisturbed fields are therefore taken as uniform around it, and disturbances caused by the void are calculated as if the solid were unbounded.
4. The discharge leaves charge on the void wall and none in the gas. Charge is separated but not created, so the total deposited charge is zero. The field in the void is uniform before and after the discharge, with $z$ components $E_i$ and $E_l$.
5. The electrode potentials are the same before and after the discharge. The charge $q$ is the resulting change of charge on the measuring electrode, counted positive when positive charge flows onto it.

The unit normal $\mathbf n$ on the void wall points from the gas into the solid. I write $\Delta E=E_i-E_l$.

### Step 1: reciprocity

Let $\phi$ be the potential after the discharge minus the potential before it. By premise 5, $\phi=0$ on every electrode. Its source is the deposited wall charge, of surface density $\sigma$. With $\mathbf D=-\varepsilon(\mathbf r)\nabla\phi$, where $\varepsilon(\mathbf r)$ is $\varepsilon$ in the solid and $\varepsilon_0$ in the gas,

$$\nabla\cdot\mathbf D=0\ \text{ in each region},\qquad (\mathbf D_{\rm out}-\mathbf D_{\rm in})\cdot\mathbf n=\sigma\ \text{ on the wall}.$$

Now define a dimensionless function $\lambda$ by

$$\nabla\cdot\big(\varepsilon(\mathbf r)\nabla\lambda\big)=0,\qquad \lambda=1\ \text{on the measuring electrode},\qquad \lambda=0\ \text{on the others}.$$

It has no free charge on the void wall, so $\lambda$ and $\varepsilon(\mathbf r)\,\partial_n\lambda$ are both continuous there. Consider the vector

$$\mathbf W=\lambda\mathbf D+\phi\,\varepsilon(\mathbf r)\nabla\lambda .$$

In each region its divergence is

$$\nabla\cdot\mathbf W=\nabla\lambda\cdot\mathbf D+\varepsilon(\mathbf r)\nabla\phi\cdot\nabla\lambda=0,$$

because $\mathbf D=-\varepsilon(\mathbf r)\nabla\phi$. Apply the divergence theorem to the gas and to the solid separately, and add the results. Let $\mathbf n_e$ point from the solid into an electrode, and let any remaining outer boundary carry no flux of $\mathbf W$. Then

$$\int_{\rm electrodes}\mathbf W\cdot\mathbf n_e\,dS=\oint_{\rm wall}(\mathbf W_{\rm out}-\mathbf W_{\rm in})\cdot\mathbf n\,dS .$$

On the left, $\phi=0$ removes the second part of $\mathbf W$, and the values of $\lambda$ select the measuring electrode. What remains is the flux of $\mathbf D$ into that electrode, which is $-q$ by Gauss's law. On the right, $\phi$, $\lambda$ and $\varepsilon(\mathbf r)\,\partial_n\lambda$ are continuous, so the jump of $\mathbf W\cdot\mathbf n$ is $\lambda\sigma$. Hence

$$\boxed{\,q=-\oint_{\rm wall}\lambda\,\sigma\,dS\,}\tag{1}$$

The $\lambda$ in (1) belongs to the arrangement *with* the void. The function $\lambda_0$ in the question obeys the same electrode conditions in the solid *without* the void. Steps 2 and 3 connect them.

### Step 2: a function that describes the void's shape

Both problems need a function $Z$ that is harmonic outside the void, decays far away and equals $z$ on the wall. Set $h=\sqrt{a^2-c^2}$ and use oblate spheroidal coordinates, with $\rho$ the distance from the axis:

$$\rho=h\sqrt{(1+\xi^2)(1-\eta^2)},\qquad z=h\,\xi\eta .$$

The wall is the surface $\xi=\xi_0=c/h$. For an axially symmetric function $\psi$, Laplace's equation reads

$$\partial_\xi\big[(1+\xi^2)\,\partial_\xi\psi\big]+\partial_\eta\big[(1-\eta^2)\,\partial_\eta\psi\big]=0 .$$

The trial form $\psi=\eta\,w(\xi)$ gives

$$\big[(1+\xi^2)w'\big]'=2w .$$

One solution is $w=\xi$, which is the function $z$ itself up to a factor. For the second, put $w=\xi v$. The terms in $v$ cancel, and the remainder can be written as

$$\big[\xi^2(1+\xi^2)\,v'\big]'=0 .$$

The solution that vanishes at infinity is, up to a constant factor,

$$v=\int_\xi^\infty\frac{dt}{t^2(1+t^2)}=\frac1\xi-\arctan\frac1\xi,\qquad w(\xi)=1-\xi\arctan\frac1\xi .$$

Since $z=c\,\eta$ on the wall, the required function is

$$Z=c\,\eta\,\frac{w(\xi)}{w(\xi_0)} .$$

Its normal derivative on the wall is needed next. With $h_\xi$ the scale factor of $\xi$, $\partial_n=h_\xi^{-1}\partial_\xi$. Applied to $z$ this gives $n_z=h\eta/h_\xi$. Applied to $Z$ it gives

$$\partial_nZ=\frac{c\,\eta}{h_\xi}\,\frac{w'(\xi_0)}{w(\xi_0)}=\xi_0\frac{w'(\xi_0)}{w(\xi_0)}\,n_z\equiv(1-K)\,n_z .$$

This defines $K$. From $w'=-\arctan(1/\xi)+\xi/(1+\xi^2)$ one finds $w-\xi w'=1/(1+\xi^2)$, so that

$$\boxed{\,K=\frac{1}{(1+\xi_0^2)\left[1-\xi_0\arctan(1/\xi_0)\right]},\qquad \xi_0=\frac{c}{\sqrt{a^2-c^2}}\,}\tag{2}$$

There are two limits:

- **Sphere:** as $c\to a$, $\xi_0\to\infty$ and $K\to3$.
- **Flat void:** as $c/a\to0$, $\xi_0\to0$ and $K\to1$.

### Step 3: the gradient of $\lambda$ inside the void

Near the void, premise 3 gives $\lambda_0=\lambda_c+gz$, where $\lambda_c$ is a constant and $g=\partial_z\lambda_0$. Try

$$\lambda_{\rm in}=\lambda_c+Az,\qquad \lambda_{\rm out}=\lambda_c+gz+(A-g)Z .$$

These functions are harmonic. They agree on the wall, where $Z=z$, and the outer one approaches $\lambda_0$ far away. The remaining condition, continuity of $\varepsilon(\mathbf r)\,\partial_n\lambda$, becomes after division by $\varepsilon_0n_z$

$$k\big[g+(A-g)(1-K)\big]=A .$$

Solving for $A$,

$$A=f\,g,\qquad f=\frac{kK}{1+k(K-1)} .\tag{3}$$

All conditions are met, so by uniqueness this is the solution. For a sphere, $K=3$ and $f=3k/(2k+1)$.

The potential of an uncharged void in an applied field $E_0$ satisfies the same equations, with $-E_0$ in place of $g$. The field in such a void is therefore $fE_0$.

### Step 4: the wall charge and its dipole moment

The discharge changes the field in the void by $E_l-E_i=-\Delta E$. The difference potential is therefore

$$\phi_{\rm in}=\Delta E\,z,\qquad \phi_{\rm out}=\Delta E\,Z .$$

An added constant inside would require an outer part carrying net charge, which premise 4 excludes. The jump of $\mathbf D\cdot\mathbf n$ gives the charge density:

$$\sigma=-\varepsilon\,\Delta E\,(1-K)\,n_z+\varepsilon_0\,\Delta E\,n_z=\varepsilon_0\big[1+k(K-1)\big]\Delta E\,n_z .\tag{4}$$

The total charge vanishes because $\oint n_z\,dS=0$. The divergence theorem also gives $\oint z\,n_z\,dS=\Omega$, so the dipole moment of the wall charge is

$$\mu=\oint z\,\sigma\,dS=\varepsilon_0\big[1+k(K-1)\big]\,\Omega\,\Delta E .\tag{5}$$

For $\Delta E>0$ it points along $+z$: positive charge has moved in the direction of the original field.

### Step 5: putting the pieces together

Insert $\lambda=\lambda_c+fgz$ into (1). The constant drops out because the total charge is zero, and

$$q=-\mu\,f\,g=-\varepsilon_0\big[1+k(K-1)\big]\Omega\,\Delta E\;\frac{kK}{1+k(K-1)}\;g .$$

The brackets cancel. With $\varepsilon=k\varepsilon_0$ and $g=\partial_z\lambda_0$,

$$\boxed{\,q=-K\,\Omega\,\varepsilon\,(\mathbf E_i-\mathbf E_l)\cdot\nabla\lambda_0\,}\tag{6}$$

with $K$ from (2). This answers the last part of the question: at fixed field drop $\Delta E$, the permittivity enters through the prefactor $\varepsilon$, while $K$ is purely geometrical. The factor $f$ has already been used in passing from $\nabla\lambda$ to $\nabla\lambda_0$, so it must not be applied again.

### The gradient for two electrode shapes

**Parallel plates.** For spacing $d$, $\lambda_0$ rises linearly from 0 to 1 across the gap. Hence $|\nabla\lambda_0|=1/d$, directed towards the measuring plate.

**Coaxial cylinders.** Let the radii be $R_1<R_2$ and the outer cylinder be the measuring electrode. Then

$$\lambda_0=\frac{\ln(r/R_1)}{\ln(R_2/R_1)},\qquad |\nabla\lambda_0|=\frac{1}{r\ln(R_2/R_1)} .$$

If the inner cylinder is the measuring electrode, $\lambda_0$ is replaced by $1-\lambda_0$, and the gradient changes sign.

### How much charge moves inside the void?

The positive charge deposited on the upper half of the wall follows from (4). The integral of $n_z$ over that half is its projected area $\pi a^2$, so

$$Q_+=\pi a^2\varepsilon_0\big[1+k(K-1)\big]\Delta E .$$

Dividing (6) by this, for parallel plates,

$$\frac{|q|}{Q_+}=\frac{4fc}{3d} .\tag{7}$$

### Numerical illustration: an oblate void in laminated polyester film

Take a model laminate of 20 polyester films, each 100 µm thick, bonded without a separate adhesive layer. All films have the same assumed relative permittivity, $k=$ 3.2, so the stack is a homogeneous solid of thickness $d=$ 2.00 mm. The void lies at the middle interface and has $a=$ 200 µm and $c=$ 25 µm. Premise 3 is adopted for it.

The lower plate is at 12 kV and the upper, measuring plate is at zero. Thus $E_0=+U/d$, with $U$ the applied voltage, and $\partial_z\lambda_0=+1/d$. The wall is uncharged before the discharge, and the residual field afterwards is assumed to be $E_l=$ 4 kV/mm.

| Quantity | From | Value |
|---|---|---|
| $\xi_0$ | (2) | 0.126 |
| $K$ | (2) | 1.20 |
| $f$ | (3) | 2.33 |
| $E_i=fU/d$ | Step 3 | 14.0 kV/mm |
| $\Delta E=E_i-E_l$ | definition | 9.99 kV/mm |
| $\Omega$ | premise 2 | 4.19 × 10⁶ µm³ |

Equation (6) then gives

$$q=-\frac{K\,\Omega\,k\varepsilon_0\,\Delta E}{d},$$

that is, $q=$ **−0.714 pC**. The minus sign means that negative charge flows onto the upper plate, towards which the positive charge in the void has moved.

The charge separated inside the void is $Q_+=$ 18.4 pC. The ratio $|q|/Q_+$ is 0.0389, in agreement with (7). In this model laminate, the charge arriving at the measuring plate is therefore less than a tenth of the charge that the discharge separates.